# Surface Concentration after Constant-Source Predeposition and Sealed Drive-In: verification in Python

```python
"""Surface concentration after two-step dopant diffusion.
Result under test: C(0) = (2 Cs/pi) arctan(sqrt(A/B)), where
  Cs = fixed surface concentration during predeposition,
  A = D1*t1 (predeposition), B = D2*t2 (drive-in with a sealed surface).
Lengths are in nm, times in s, A and B in nm^2, concentrations in cm^-3.
Profiles inside the functions are divided by Cs.
Boron, silicon and oxide parameters are rough typical values.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

KB = k / e  # eV/K


def surface_law(A, B):
    return 2 / np.pi * np.arctan(np.sqrt(A / B))


NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def profile(x, A, B):
    """Derived single-integral profile after drive-in."""
    upper = np.sqrt(A / B)
    w = upper * (NODES + 1) / 2
    x = np.asarray(x, dtype=float)
    decay = np.exp(-x[..., None]**2 * (1 + w**2) / (4 * (A + B)))
    return upper / np.pi * np.sum(WEIGHTS * decay / (1 + w**2), axis=-1)


def reflected_source(x, A, B):
    """Quadrature of the predeposited profile against the sealed kernel."""
    def integrand(y):
        kernel = np.exp(-(x-y)**2/(4*B)) + np.exp(-(x+y)**2/(4*B))
        return erfc(y/(2*np.sqrt(A))) * kernel / np.sqrt(4*np.pi*B)
    low = max(0.0, x - 14*np.sqrt(B))
    high = min(12*np.sqrt(A), x + 14*np.sqrt(B))
    return quad(integrand, low, high, epsabs=1e-12, epsrel=1e-11,
                limit=300)[0]


# Surface law and whole profile against the defining integral
for A_test, B_test in [(5., 1.), (1., 1.), (1., 20.)]:
    assert abs(reflected_source(0., A_test, B_test)
               - surface_law(A_test, B_test)) < 1e-8
    for x_test in (0.5, 2., 5.):
        assert abs(reflected_source(x_test, A_test, B_test)
                   - profile(x_test, A_test, B_test)) < 1e-8

# Gaussian-mixture form of erfc
for z in (0.2, 0.8, 1.7):
    mixture = 2/np.pi * quad(
        lambda v: np.exp(-z*z*(1+v*v))/(1+v*v), 0, np.inf)[0]
    assert abs(mixture - erfc(z)) < 1e-7

# Long and short drive-in limits, from the defining integral
small = 0.05
gaussian_limit = 2*small/np.pi
deficit = 1 - reflected_source(0., small**2, 1.) / gaussian_limit
assert abs(deficit/small**2 - 1/3) < 2e-3
short = reflected_source(0., 1., 1e-4)
assert abs((1-short)/0.01 - 2/np.pi) < 1e-4

# Example inputs
Cs, heavy_Cs, donors = 1e18, 1e20, 1e16
T1, T2 = 1273., 1323.
t1, t2 = 3600., 3600.
prefactor, activation = 1e14, 3.5  # nm^2/s, eV
hole_share = 0.95
ramp_start, ramp_rate = 1073., 10/60  # K, K/s


def intrinsic_D(T):
    return prefactor * np.exp(-activation/(KB*T))


def intrinsic_density(T):
    return 3.87e16 * T**1.5 * np.exp(-0.605/(KB*T))


D1, D2 = intrinsic_D(T1), intrinsic_D(T2)
A, B = D1*t1, D2*t2
U = np.sqrt(A/B)
surface = surface_law(A, B)
dose_length = 2*np.sqrt(A/np.pi)
gaussian_surface = dose_length/np.sqrt(np.pi*B)

# Finite-volume grid, fine near the surface
s = np.linspace(0, 1, 501)
edges = 4000*np.sinh(4*s)/np.sinh(4)
width = np.diff(edges)
centre = (edges[1:] + edges[:-1])/2
gap = np.diff(centre)


def evolve(start, duration, diffusivity, source):
    """Diffuse with a fixed surface value of 1 or a sealed surface."""
    def rate(t, c):
        flux = np.zeros(len(c)+1)
        face = (c[1:]+c[:-1])/2
        flux[1:-1] = -diffusivity(t, face)*np.diff(c)/gap
        if source:
            flux[0] = diffusivity(t, (1+c[0])/2)*(1-c[0])/centre[0]
        return -np.diff(flux)/width
    answer = solve_ivp(rate, (0, duration), start, method='LSODA',
                       t_eval=[duration], rtol=1e-7, atol=1e-10,
                       lband=1, uband=1)
    assert answer.success
    return answer.y[:, -1]


def sealed_surface_value(c):
    """Extrapolate to the surface with zero slope there."""
    return c[0] + (c[0]-c[1])*centre[0]**2/(centre[1]**2-centre[0]**2)


empty = np.zeros(len(width))
predeposited = evolve(empty, t1, lambda t, c: D1, True)
driven = evolve(predeposited, t2, lambda t, c: D2, False)
assert np.max(abs(predeposited-erfc(centre/(2*np.sqrt(A))))) < 1e-3
assert np.max(abs(driven-profile(centre, A, B))) < 1e-3
assert abs(sealed_surface_value(driven)/surface-1) < 1e-3
assert abs(np.sum(predeposited*width)/dose_length-1) < 1e-3
profile_dose = quad(lambda x: float(profile(x, A, B)), 0,
                    16*np.sqrt(A+B), epsabs=1e-8)[0]
assert abs(profile_dose/dose_length-1) < 1e-7
assert np.all(np.diff(profile(np.linspace(0, 1000, 101), A, B)) < 0)

# Junction depths and an independent numerical crossing
level = donors/Cs
junction1 = brentq(lambda x: erfc(x/(2*np.sqrt(A)))-level, 0, 2000)
junction2 = brentq(lambda x: float(profile(x, A, B))-level, 0, 3000)
crossing = np.where(driven < level)[0][0]
pair = slice(crossing-1, crossing+1)
numerical_junction = np.interp(-np.log(level), -np.log(driven[pair]),
                               centre[pair])
assert abs(numerical_junction/junction2-1) < 3e-3

# Furnace ramps: the time-dependent calculation tests the added integral
ramp_time = (T2-ramp_start)/ramp_rate
extra_B = 2*quad(intrinsic_D, ramp_start, T2, epsrel=1e-10)[0]/ramp_rate


def ramped_D(t, c):
    T = min(T2, ramp_start+ramp_rate*t,
            ramp_start+ramp_rate*(2*ramp_time+t2-t))
    return intrinsic_D(T)


ramped = evolve(predeposited, 2*ramp_time+t2, ramped_D, False)
ramp_surface = surface_law(A, B+extra_B)
assert abs(sealed_surface_value(ramped)/ramp_surface-1) < 2e-3


# Hole-assisted diffusion and built-in field
def doped_D(T, concentration):
    ni = intrinsic_density(T)

    def value(t, c):
        half = concentration*c/(2*ni)
        root = np.sqrt(half**2+1)
        defect_factor = 1-hole_share+hole_share*(half+root)
        field_factor = 1+half/root
        return intrinsic_D(T)*defect_factor*field_factor
    return value


def nonlinear_surface(concentration):
    first = evolve(empty, t1, doped_D(T1, concentration), True)
    second = evolve(first, t2, doped_D(T2, concentration), False)
    assert second[-1] < 1e-6  # the far boundary is not reached
    return sealed_surface_value(second)


light_surface = nonlinear_surface(Cs)
heavy_surface = nonlinear_surface(heavy_Cs)
assert abs(light_surface/surface-1) < abs(heavy_surface/surface-1)

# Oxide cap: u is C in silicon and segregation*C in oxide
segregation, oxide_D_ratio, cap_thickness = 0.3, 3e-4, 30.
r_cap = np.sqrt(oxide_D_ratio)/segregation
n_oxide = 300
all_width = np.r_[np.full(n_oxide, cap_thickness/n_oxide), width]
capacity = np.r_[np.full(n_oxide, 1/segregation), np.ones(len(width))]
conduction = np.r_[np.full(n_oxide, D2*oxide_D_ratio/segregation),
                   np.full(len(width), D2)]
half_conductance = 2*conduction/all_width
link = 1/(1/half_conductance[:-1]+1/half_conductance[1:])
mass = capacity*all_width
diagonal = (np.r_[0, link]+np.r_[link, 0])/mass
offdiagonal = -link/np.sqrt(mass[:-1]*mass[1:])
rates, modes = eigh_tridiagonal(diagonal, offdiagonal)
start = np.r_[np.zeros(n_oxide), erfc(centre/(2*np.sqrt(A)))]
capped = modes @ (np.exp(-rates*t2)*(modes.T @ (np.sqrt(mass)*start)))
capped /= np.sqrt(mass)
sides = half_conductance[n_oxide-1:n_oxide+1]
interface = np.sum(sides*capped[n_oxide-1:n_oxide+1])/np.sum(sides)
cap_surface = surface/(1+r_cap)
assert abs(interface/cap_surface-1) < 3e-3


def show(label, value, unit='', digits=5):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


def change(value):
    return 100*(value/surface-1)


print('Boron in silicon; rough typical material parameters')
show('Source surface concentration Cs', Cs, 'cm^-3')
show('Wafer donor concentration', donors, 'cm^-3')
show('Predeposition temperature', T1, 'K')
show('Drive-in temperature', T2, 'K')
show('Predeposition time t1', t1, 's')
show('Drive-in time t2', t2, 's')
show('Diffusivity prefactor', prefactor, 'nm^2/s')
show('Activation energy', activation, 'eV')
show('D1', D1, 'nm^2/s')
show('D2', D2, 'nm^2/s')
show('A = D1 t1', A, 'nm^2')
show('B = D2 t2', B, 'nm^2')
show('U = sqrt(A/B)', U)
show('arctan U', np.arctan(U), 'rad')
show('Dose', Cs*dose_length*1e-7, 'cm^-2')
show('Final surface fraction C(0)/Cs', surface)
show('Final surface concentration', Cs*surface, 'cm^-3')
show('Finite-volume surface concentration',
     Cs*sealed_surface_value(driven), 'cm^-3')
show('Gaussian surface estimate', Cs*gaussian_surface, 'cm^-3')
show('Gaussian estimate error', change(gaussian_surface), '%', 3)
show('Junction depth after predeposition', junction1, 'nm', 4)
show('Junction depth after drive-in', junction2, 'nm', 4)
for depth in (0., 100., 200., 400.):
    before = Cs*erfc(depth/(2*np.sqrt(A)))
    after = Cs*float(profile(depth, A, B))
    print(f'Depth {depth:.0f} nm: before {before:.3e}, '
          f'after {after:.3e} cm^-3')
print('Neglected effects: change of final surface concentration')
show('Intrinsic density at predeposition', intrinsic_density(T1),
     'cm^-3', 3)
show('Intrinsic density at drive-in', intrinsic_density(T2), 'cm^-3', 3)
show('Hole-assisted share of intrinsic diffusivity', hole_share)
show('Hole and field effects at example Cs', change(light_surface), '%', 3)
show('Heavy-source Cs', heavy_Cs, 'cm^-3')
show('Heavy-source nonlinear C(0)/Cs', heavy_surface, '', 4)
show('Hole and field effects at heavy Cs', change(heavy_surface), '%', 3)
show('Ramp start and end temperature', ramp_start, 'K')
show('Ramp rate each way', ramp_rate*60, 'K/min')
show('Ramp addition to B', extra_B, 'nm^2', 4)
show('Ramp effect', change(ramp_surface), '%', 3)
show('Oxide segregation ratio C_Si/C_ox', segregation)
show('Oxide-to-silicon diffusivity ratio', oxide_D_ratio)
show('Oxide cap thickness', cap_thickness, 'nm')
show('Oxide uptake parameter r', r_cap, '', 3)
show('Oxide uptake effect, cap not growing', change(cap_surface), '%', 3)
show('Effect of doubled drive-in diffusivity',
     change(surface_law(A, 2*B)), '%', 3)
print('every check passed')
```

Printed output:

```
Boron in silicon; rough typical material parameters
Source surface concentration Cs: 1e+18 cm^-3
Wafer donor concentration: 1e+16 cm^-3
Predeposition temperature: 1273 K
Drive-in temperature: 1323 K
Predeposition time t1: 3600 s
Drive-in time t2: 3600 s
Diffusivity prefactor: 1e+14 nm^2/s
Activation energy: 3.5 eV
D1: 1.3918 nm^2/s
D2: 4.6479 nm^2/s
A = D1 t1: 5010.5 nm^2
B = D2 t2: 16732 nm^2
U = sqrt(A/B): 0.54722
arctan U: 0.50071 rad
Dose: 7.9872e+12 cm^-2
Final surface fraction C(0)/Cs: 0.31876
Final surface concentration: 3.1876e+17 cm^-3
Finite-volume surface concentration: 3.1876e+17 cm^-3
Gaussian surface estimate: 3.4837e+17 cm^-3
Gaussian estimate error: 9.29 %
Junction depth after predeposition: 257.9 nm
Junction depth after drive-in: 527.6 nm
Depth 0 nm: before 1.000e+18, after 3.188e+17 cm^-3
Depth 100 nm: before 3.178e+17, after 2.811e+17 cm^-3
Depth 200 nm: before 4.573e+16, after 1.930e+17 cm^-3
Depth 400 nm: before 6.448e+13, after 4.321e+16 cm^-3
Neglected effects: change of final surface concentration
Intrinsic density at predeposition: 7.08e+18 cm^-3
Intrinsic density at drive-in: 9.23e+18 cm^-3
Hole-assisted share of intrinsic diffusivity: 0.95
Hole and field effects at example Cs: 2.81 %
Heavy-source Cs: 1e+20 cm^-3
Heavy-source nonlinear C(0)/Cs: 0.4591
Hole and field effects at heavy Cs: 44 %
Ramp start and end temperature: 1073 K
Ramp rate each way: 10 K/min
Ramp addition to B: 2259 nm^2
Ramp effect: -5.23 %
Oxide segregation ratio C_Si/C_ox: 0.3
Oxide-to-silicon diffusivity ratio: 0.0003
Oxide cap thickness: 30 nm
Oxide uptake parameter r: 0.0577
Oxide uptake effect, cap not growing: -5.46 %
Effect of doubled drive-in diffusivity: -26.3 %
every check passed
```
